# Photon shot noise and the dose–roughness–blur law for resist edges: a numerical check

```python
"""Photon shot noise and line-edge roughness.

Result under test:  E * sigma^2 * b^3 = h nu / (alpha * L^2)
E      local dose at the edge (energy per area)
sigma  standard deviation of the local edge position
b      side of the blur cube, 2 sqrt(pi) s, for Gaussian blur of std s
alpha  absorption coefficient;  h nu  photon energy
L      logarithmic slope at the edge of the image AFTER blur
Lengths are in nm, doses in mJ/cm^2. Only photon shot noise is included.
The optical image is 1 + m sin(2 pi x / period), with its edge at x = 0.
"""
import numpy as np
from scipy import constants, stats
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import erf

WAVELENGTH = 13.5
ALPHA = 0.005
LOG_SLOPE = 0.12
PERIOD = 40.0
DOSE = 60.0
BLUR = 3.0
DEPTH = 30.0
K = 2 * np.pi / PERIOD
PHOTON_J = constants.h * constants.c / (WAVELENGTH * 1e-9)
DOSE_UNIT = 1e-3 / 1e14       # one mJ/cm^2 expressed in J/nm^2


def absorbed_density(dose):
    """Absorbed photons per nm^3 at the edge."""
    return ALPHA * dose * DOSE_UNIT / PHOTON_J


def cube_side(s):
    return 2 * np.sqrt(np.pi) * s


def modulation_for_slope(s):
    """Optical modulation that leaves LOG_SLOPE after blur s."""
    return LOG_SLOPE / K * np.exp(K**2 * s**2 / 2)


def law_sigma(dose, s):
    count = absorbed_density(dose) * cube_side(s)**3
    return 1 / (LOG_SLOPE * np.sqrt(count))


def quadrature_edge(dose, s, modulation):
    """Blurred log slope and linearised edge std, by direct integration."""
    x = np.linspace(-10 * s, 10 * s, 4001)
    dx = x[1] - x[0]
    g = np.exp(-x**2 / (2 * s**2)) / (np.sqrt(2 * np.pi) * s)
    density = absorbed_density(dose) * (1 + modulation * np.sin(K * x))
    mean = np.sum(density * g) * dx
    gradient = np.sum(density * g * x / s**2) * dx
    variance = np.sum(density * g**2) * dx * (np.sum(g**2) * dx)**2
    return gradient / mean, np.sqrt(variance) / gradient


def simulate(dose, s, trials, rng):
    """Place absorbed photons, blur them and find the actual edge."""
    n0 = absorbed_density(dose)
    m = modulation_for_slope(s)
    assert 0 < m < 1
    half_x, half_yz = 4.5 * s, 4.0 * s
    half_cube = cube_side(s) / 2
    norm = (2 * np.pi)**1.5 * s**3
    edges, densities, slopes, counts = (np.empty(trials) for _ in range(4))
    for j in range(trials):
        number = rng.poisson(n0 * 8 * half_x * half_yz**2)
        r = half_x * rng.random(number)
        right = rng.random(number) < 0.5 * (1 + m * np.sin(K * r))
        x = np.where(right, r, -r)
        y = half_yz * (2 * rng.random(number) - 1)
        z = half_yz * (2 * rng.random(number) - 1)
        counts[j] = np.count_nonzero(
            (r < half_cube) & (abs(y) < half_cube) & (abs(z) < half_cube))
        weight = np.exp(-(y * y + z * z) / (2 * s**2)) / norm
        edge = 0.0
        for iteration in range(6):
            d = x - edge
            q = weight * np.exp(-d * d / (2 * s**2))
            value = q.sum()
            slope = (q @ d) / s**2
            if iteration == 0:
                densities[j], slopes[j] = value, slope
            step = (n0 - value) / slope
            edge += step
            if abs(step) < 1e-6:
                break
        assert abs(step) < 1e-3
        edges[j] = edge
    return edges, densities, slopes, counts


# Independent absorption of a Poisson number of photons stays Poisson.
incident_mean, probability = 30.0, 0.2
incident = np.arange(0, 150)
for k in range(0, 20):
    total = np.sum(stats.poisson.pmf(incident, incident_mean)
                   * stats.binom.pmf(k, incident, probability))
    assert abs(total - stats.poisson.pmf(k, incident_mean * probability)) < 1e-10

# Linearised law and blurred slope against direct integration.
for dose, s in [(60, 3), (30, 4), (100, 2)]:
    slope_q, sigma_q = quadrature_edge(dose, s, modulation_for_slope(s))
    assert abs(slope_q / LOG_SLOPE - 1) < 1e-6
    assert abs(sigma_q / law_sigma(dose, s) - 1) < 1e-6

constant = PHOTON_J / (ALPHA * LOG_SLOPE**2) / DOSE_UNIT
n_edge = absorbed_density(DOSE)
b = cube_side(BLUR)
N = n_edge * b**3
sigma = law_sigma(DOSE, BLUR)
print("INPUTS")
print(f"wavelength {WAVELENGTH:.1f} nm; absorption {ALPHA:.3f} 1/nm")
print(f"blurred log slope {LOG_SLOPE:.2f} 1/nm; period {PERIOD:.0f} nm")
print(f"local dose {DOSE:.0f} mJ/cm^2; blur std s {BLUR:.1f} nm")
print("MAIN EXAMPLE")
print(f"photon energy {PHOTON_J / constants.e:.2f} eV")
print(f"photon fluence {n_edge / ALPHA:.2f} 1/nm^2")
print(f"absorbed density {n_edge:.4f} 1/nm^3")
print(f"cube side b {b:.3f} nm; cube volume {b**3:.1f} nm^3")
print(f"absorption across cube alpha*b {ALPHA * b:.4f} (no unit)")
print(f"mean photons in cube {N:.1f}")
print(f"relative count noise {100 / np.sqrt(N):.2f} percent")
print(f"edge roughness sigma {sigma:.3f} nm")
print(f"relative gradient noise {sigma / (np.sqrt(2) * BLUR):.3f} (no unit)")
print(f"constant h nu/(alpha L^2) {constant:.0f} mJ/cm^2 nm^5")
print(f"optical modulation needed {modulation_for_slope(BLUR):.3f} (no unit)")

print("SIMULATION (nonlinear edge search), fixed blurred slope")
rng = np.random.default_rng(2718)
TRIALS = 2500
print(f"trials per case {TRIALS}; relative std error of variance "
      f"{100 * np.sqrt(2 / TRIALS):.1f} percent")
# Tolerances are about four sampling errors plus small nonlinear terms.
for dose, s in [(60.0, 3.0), (60.0, 4.0), (30.0, 4.0)]:
    edges, densities, slopes, counts = simulate(dose, s, TRIALS, rng)
    product = dose * edges.var() * cube_side(s)**3
    assert abs(product / constant - 1) < 0.12
    cube_noise = counts.var() / counts.mean()**2
    blur_noise = densities.var() / densities.mean()**2
    assert abs(cube_noise / blur_noise - 1) < 0.15
    gradient_noise = slopes.std() / slopes.mean()
    predicted = law_sigma(dose, s) / (np.sqrt(2) * s)
    assert abs(gradient_noise / predicted - 1) < 0.07
    print(f"dose {dose:.0f} mJ/cm^2, s {s:.0f} nm: sigma simulated "
          f"{edges.std():.3f} nm, law {law_sigma(dose, s):.3f} nm")
    print(f"  product {product:.0f} mJ/cm^2 nm^5; ratio to constant "
          f"{product / constant:.3f}")
    print(f"  relative variance: cube {cube_noise:.5f}, blur {blur_noise:.5f}")
    print(f"  gradient noise: simulated {gradient_noise:.3f}, "
          f"law {predicted:.3f}")

print("DOSE PRICE at fixed blurred slope")
dose_half_sigma = constant / ((sigma / 2)**2 * b**3)
dose_half_blur = constant / (sigma**2 * (b / 2)**3)
# The raised doses must give the target roughness by direct integration.
check = quadrature_edge(dose_half_sigma, BLUR, modulation_for_slope(BLUR))[1]
assert abs(check / (sigma / 2) - 1) < 1e-6
check = quadrature_edge(dose_half_blur, BLUR / 2,
                        modulation_for_slope(BLUR / 2))[1]
assert abs(check / sigma - 1) < 1e-6
print(f"half roughness, same blur: {dose_half_sigma:.0f} mJ/cm^2")
print(f"half blur, same roughness: {dose_half_blur:.0f} mJ/cm^2")

print("FIXED OPTICAL IMAGE, same dose, modulation of the main example")
m_fixed = modulation_for_slope(BLUR)
best = minimize_scalar(lambda s: np.log(quadrature_edge(DOSE, s, m_fixed)[1]),
                       bounds=(2.0, 15.0), method="bounded",
                       options={"xatol": 1e-7}).x
best_formula = PERIOD * np.sqrt(3 / (8 * np.pi**2))
assert abs(best / best_formula - 1) < 1e-4
print(f"best blur std: search {best:.3f} nm, formula {best_formula:.3f} nm")
print(f"best blur std over period {best / PERIOD:.4f} (no unit)")
for s in (3.0, best, 12.0):
    slope_q, sigma_q = quadrature_edge(DOSE, s, m_fixed)
    ratio = DOSE * sigma_q**2 * cube_side(s)**3 / constant
    assert abs(ratio / np.exp(K**2 * (s**2 - BLUR**2)) - 1) < 1e-6
    print(f"s {s:.2f} nm: log slope {slope_q:.4f} 1/nm, sigma {sigma_q:.3f} nm,"
          f" product/constant {ratio:.3f}")


def depth_factor(t, s):
    return (cube_side(s) / t * erf(t / (2 * s))
            - 4 * s**2 / t**2 * (1 - np.exp(-t**2 / (4 * s**2))))


def depth_factor_direct(t, s):
    """Squared norm of the depth-averaged kernel over that of the kernel."""
    def averaged(z):
        return (stats.norm.cdf((t - z) / s) - stats.norm.cdf(-z / s)) / t
    z = np.linspace(-9 * s, t + 9 * s, 20001)
    averaged_norm = np.sum(averaged(z)**2) * (z[1] - z[0])
    kernel_norm = quad(lambda u: stats.norm.pdf(u, scale=s)**2,
                       -10 * s, 10 * s)[0]
    return averaged_norm / kernel_norm


for t in (2.0, DEPTH, 300.0):
    assert abs(depth_factor(t, BLUR) / depth_factor_direct(t, BLUR) - 1) < 1e-5
assert abs(depth_factor_direct(300.0, BLUR) * 300.0 / b - 1) < 0.02
factor = depth_factor(DEPTH, BLUR)
print("DEPTH AVERAGE of the edge inside a thicker resist")
print(f"depth {DEPTH:.0f} nm: variance factor {factor:.4f}, "
      f"thick limit b/t {b / DEPTH:.4f}")
print(f"depth-averaged roughness {sigma * np.sqrt(factor):.3f} nm")
print("done: every assertion held")
```

Output:

```
INPUTS
wavelength 13.5 nm; absorption 0.005 1/nm
blurred log slope 0.12 1/nm; period 40 nm
local dose 60 mJ/cm^2; blur std s 3.0 nm
MAIN EXAMPLE
photon energy 91.84 eV
photon fluence 40.78 1/nm^2
absorbed density 0.2039 1/nm^3
cube side b 10.635 nm; cube volume 1202.8 nm^3
absorption across cube alpha*b 0.0532 (no unit)
mean photons in cube 245.2
relative count noise 6.39 percent
edge roughness sigma 0.532 nm
relative gradient noise 0.125 (no unit)
constant h nu/(alpha L^2) 20437 mJ/cm^2 nm^5
optical modulation needed 0.854 (no unit)
SIMULATION (nonlinear edge search), fixed blurred slope
trials per case 2500; relative std error of variance 2.8 percent
dose 60 mJ/cm^2, s 3 nm: sigma simulated 0.527 nm, law 0.532 nm
  product 20056 mJ/cm^2 nm^5; ratio to constant 0.981
  relative variance: cube 0.00397, blur 0.00400
  gradient noise: simulated 0.126, law 0.125
dose 60 mJ/cm^2, s 4 nm: sigma simulated 0.342 nm, law 0.346 nm
  product 20056 mJ/cm^2 nm^5; ratio to constant 0.981
  relative variance: cube 0.00174, blur 0.00168
  gradient noise: simulated 0.059, law 0.061
dose 30 mJ/cm^2, s 4 nm: sigma simulated 0.503 nm, law 0.489 nm
  product 21619 mJ/cm^2 nm^5; ratio to constant 1.058
  relative variance: cube 0.00370, blur 0.00362
  gradient noise: simulated 0.086, law 0.086
DOSE PRICE at fixed blurred slope
half roughness, same blur: 240 mJ/cm^2
half blur, same roughness: 480 mJ/cm^2
FIXED OPTICAL IMAGE, same dose, modulation of the main example
best blur std: search 7.797 nm, formula 7.797 nm
best blur std over period 0.1949 (no unit)
s 3.00 nm: log slope 0.1200 1/nm, sigma 0.532 nm, product/constant 1.000
s 7.80 nm: log slope 0.0633 1/nm, sigma 0.241 nm, product/constant 3.589
s 12.00 nm: log slope 0.0227 1/nm, sigma 0.352 nm, product/constant 27.966
DEPTH AVERAGE of the edge inside a thicker resist
depth 30 nm: variance factor 0.3145, thick limit b/t 0.3545
depth-averaged roughness 0.298 nm
done: every assertion held
```
